**Parallel dislocation pipes in a low-angle tilt boundary**

The program examines the excess transport product $P=A(D_p-D_L)/d$ with $1/d=2\sin(\theta/2)/b$, where $A$ is the pipe area, $D_p$ and $D_L$ are the pipe and lattice diffusivities, $d$ is the dislocation spacing, $b$ the Burgers vector length and $\theta$ the misorientation. It asserts that the spacing law agrees with a count of lattice planes at 20° and with the rotation obtained from summed elastic displacement fields. Finite-volume solutions confirm that uniform pipes add, that interrupted pipes do not, and that the formulas for transport across the lines and for leakage hold within the stated tolerances. Further assertions cover the small-angle shortfall, the limits of the leakage formula and the sum for the neighbours' pressure. For rough nickel oxide values the output gives $P=9.14\times10^{-19}\ \mathrm{cm^3/s}$ at 2° and a film diffusivity 1.91 times that of the lattice. The printed pressure factors assume that the undisturbed core has a uniform diffusivity; neighbour pressure then raises the core average by about 1 % at 4° and 17 % at 8°. That assumption is unrealistic, because with the same activation volume the dislocation's own pressure changes the energy at the core edge by about $6.4\,k_BT$. If transport is confined to the stretched half of the core, the effect changes sign, and the neighbours lower the diffusivity by about 11 % at 4° and 35 % at 8°. The apparent products printed for 0.02° and below set the sideways decay rate equal to the inverse lattice diffusion length; they illustrate a limit of the formula and are not predictions for this film.

## Numerical check

```python
"""
Result under test: a low-angle tilt boundary made of parallel dislocation pipes
has the excess transport product, parallel to the lines,
    P = A (D_p - D_L) / d,   1/d = 2 sin(theta/2) / b,
which is linear in the misorientation theta at small theta.
b: Burgers vector length, d: dislocation spacing, a: pipe radius, A = pi a^2,
D_p, D_L: pipe and lattice diffusivities, q: inverse lattice diffusion length.
Also tested: transport across the lines, leakage from the pipes into the
lattice, and the pressure that neighbouring dislocations exert on a core.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import k0


def spacing(theta, burgers):
    return burgers / (2 * np.sin(theta / 2))


def angle_for_spacing(dist, burgers):
    return 2 * np.arcsin(burgers / (2 * dist))


def diffusion_matrix(diff):
    """Finite-volume operator -div(D grad), unit cells, no-flux outer faces."""
    index = np.arange(diff.size).reshape(diff.shape)
    flat = diff.ravel()
    rows, cols, vals = [], [], []
    for axis in range(diff.ndim):
        n = diff.shape[axis]
        lo = np.take(index, np.arange(n - 1), axis=axis).ravel()
        hi = np.take(index, np.arange(1, n), axis=axis).ravel()
        g = 2 * flat[lo] * flat[hi] / (flat[lo] + flat[hi])
        rows += [lo, hi, lo, hi]
        cols += [lo, hi, hi, lo]
        vals += [g, g, -g, -g]
    return coo_matrix((np.concatenate(vals),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(diff.size, diff.size)).tocsc()


def excess_transport(diff):
    """Integral of D over the section, as seen by a steady flux along the
    last axis with concentrations 1 and 0 at its ends, minus the value
    for a uniform lattice with D = 1."""
    g_in = np.zeros(diff.shape)
    g_out = np.zeros(diff.shape)
    g_in[..., 0] = 2 * diff[..., 0]
    g_out[..., -1] = 2 * diff[..., -1]
    matrix = diffusion_matrix(diff) + diags((g_in + g_out).ravel())
    conc = spsolve(matrix.tocsc(), g_in.ravel()).reshape(diff.shape)
    flux = np.sum(g_in * (1 - conc))
    return flux * diff.shape[-1] - diff[..., 0].size


def leakage_sum(dist, q, radius):
    n = np.arange(1, int(40 / (q * dist)) + 2)
    return k0(q * radius) + 2 * np.sum(k0(n * q * dist))


def apparent_ratio(dist, q, radius):
    """Product inferred by a uniform-slab analysis over the true product,
    for a steady profile with a known sideways decay rate q."""
    return q * dist * leakage_sum(dist, q, radius) / np.pi


def neighbour_field(x, y, dist):
    """Sum of y_n/r_n^2 over the whole wall, without the dislocation at 0."""
    wall = (np.pi / dist) * np.sin(2 * np.pi * y / dist) / (
        np.cosh(2 * np.pi * x / dist) - np.cos(2 * np.pi * y / dist))
    return wall - y / (x**2 + y**2)


# --- Test: count lattice planes that end on the boundary, at a large angle
big_angle = np.radians(20.0)
length = 5000.0
points = np.vstack([np.zeros(50001), np.linspace(0.0, length, 50001)])
ending = 0
for half in (big_angle / 2, -big_angle / 2):
    rot = np.array([[np.cos(half), -np.sin(half)],
                    [np.sin(half), np.cos(half)]])
    labels = np.floor((rot @ points)[0] + 0.123)
    ending += np.count_nonzero(np.diff(labels))
count_formula = length / spacing(big_angle, 1.0)
assert abs(ending - count_formula) <= 2
assert abs(ending - length * big_angle) > 5

# --- Test: rotation jump from summed elastic displacement fields
nu_test, wall_d = 0.3, 20.0
wall_y = wall_d * np.arange(-4000, 4001)


def displacement(x, y):
    r2 = x**2 + y**2
    ux = np.arctan(y / x) + x * y / (2 * (1 - nu_test) * r2)
    uy = -((1 - 2 * nu_test) * np.log(r2) + (x**2 - y**2) / r2) / (
        4 * (1 - nu_test))
    return ux / (2 * np.pi), uy / (2 * np.pi)


def rotation(x, y):
    step = 1e-2
    yy = y - wall_y
    duy = displacement(x + step, yy)[1] - displacement(x - step, yy)[1]
    dux = displacement(x, yy + step)[0] - displacement(x, yy - step)[0]
    return np.sum(duy - dux) / (4 * step)


jump = abs(rotation(3 * wall_d, 3.0) - rotation(-3 * wall_d, 3.0))
assert abs(jump * wall_d - 1) < 3e-3

# --- Test: uniform pipes add exactly, interrupted pipes do not
contrast = 1000.0
one = np.ones((12, 12, 12))
one[3:5, 5:7, :] = contrast
two = one.copy()
two[7:9, 5:7, :] = contrast
ex_one, ex_two = excess_transport(one), excess_transport(two)
assert abs(ex_one / (4 * (contrast - 1)) - 1) < 1e-6
assert abs(ex_two / (2 * ex_one) - 1) < 1e-6
one[:, :, 4:8] = 1.0
two[:, :, 4:8] = 1.0
gap_ratio = excess_transport(two) / (2 * excess_transport(one))
assert gap_ratio < 0.97

# --- Test: transport in the boundary but across the lines
nx, ny, cells_a = 288, 96, 16
gx = np.arange(nx)[:, None] + 0.5 - nx / 2
gy = np.arange(ny)[None, :] + 0.5 - ny / 2
disc = gx**2 + gy**2 < cells_a**2
a_eff = np.sqrt(disc.sum() / np.pi)
contrast_2d = 5000.0
across_num = excess_transport(np.where(disc, contrast_2d, 1.0))
delta = (contrast_2d - 1) / (contrast_2d + 1)


def across_formula(radius, dist, dlt):
    return (2 * np.pi * radius**2 * dlt / dist
            / (1 - dlt * np.pi**2 * radius**2 / (3 * dist**2)))


across_ref = across_formula(a_eff, ny, delta)
# tolerance: the circle is a staircase on the grid
assert abs(across_num / across_ref - 1) < 0.05

# --- Test: leakage from a row of pipes (one quadrant of the period)
# The core conducts very well, so that its fixed concentration holds on the
# outer faces of its cells and not only at their centres.
d_cells = 192
q_test = 1.0 / d_cells
qx = np.arange(4 * d_cells)[:, None] + 0.5
qy = np.arange(d_cells // 2)[None, :] + 0.5
core = qx**2 + qy**2 < 8.0**2
core_radius = np.sqrt(4 * core.sum() / np.pi)
penalty = np.where(core, 1e8, 0.0).ravel()
operator = (diffusion_matrix(np.where(core, 1e6, 1.0))
            + diags(penalty + q_test**2))
conc_q = spsolve(operator.tocsc(), penalty)
leak_num = 4 * q_test**2 * conc_q.sum()
leak_ref = 2 * np.pi / leakage_sum(d_cells, q_test, core_radius)
leak_slab = 2 * q_test * d_cells
# tolerance: staircase core, finite core size
assert abs(leak_num / leak_ref - 1) < 0.02
assert abs(leak_num / leak_slab - 1) > 0.15

# --- Worked example: rough values for a nickel oxide film
b_nm, a_nm = 0.30, 0.50
D_L, D_p = 2e-14, 1e-10            # cm2/s
temp, hours = 1073.0, 10.0
film_nm, grain_nm, slab_nm = 200.0, 1000.0, 1.0
shear_GPa, poisson, act_vol = 80.0, 0.3, 0.010   # act_vol in nm3
eps_r, vac_frac = 12.0, 1e-4
area = np.pi * a_nm**2
nm_cm = 1e-7


def product(theta):
    return area * nm_cm**2 * (D_p - D_L) / (spacing(theta, b_nm) * nm_cm)


slope = area * nm_cm * (D_p - D_L) / b_nm        # cm3/s per radian
main = np.radians(2.0)
d_main = spacing(main, b_nm)
P_main = product(main)
time_s = hours * 3600
diff_len = np.sqrt(D_L * time_s) / nm_cm
q_nm = 1 / diff_len

short = 1 - product(np.radians(8.0)) / (slope * np.radians(8.0))
assert abs(short / (np.radians(8.0)**2 / 24) - 1) < 1e-2

ratio_main = apparent_ratio(d_main, q_nm, a_nm)
ratio_series = 1 + q_nm * d_main / np.pi * np.log(d_main / (2 * np.pi * a_nm))
assert abs(ratio_main - ratio_series) < 1e-3


def apparent_product(deg):
    th = np.radians(deg)
    return product(th) * apparent_ratio(spacing(th, b_nm), q_nm, a_nm)


assert abs(apparent_product(0.01) / apparent_product(0.005) - 1) < 0.01

# --- Neighbour pressure: closed sum against direct sum, then core average
n_all = np.arange(1, 200001)
x0, y0 = 0.2, 0.3
up, down = y0 - n_all * d_main, y0 + n_all * d_main
direct = np.sum(up / (x0**2 + up**2) + down / (x0**2 + down**2))
assert abs(direct / neighbour_field(x0, y0, d_main) - 1) < 1e-4

kT = const.k * temp
radii = a_nm * np.sqrt((np.arange(60) + 0.5) / 60)[:, None]
phis = (2 * np.pi * (np.arange(120) + 0.5) / 120)[None, :]
px, py = radii * np.cos(phis), radii * np.sin(phis)
press_pref = shear_GPa * b_nm * (1 + poisson) / (3 * np.pi * (1 - poisson))


def pressure_factor(theta):
    """Core-averaged diffusivity with neighbours over that without,
    if the diffusivity without neighbours is uniform over the core.
    Transport confined to the stretched half gives a factor below 1."""
    press = press_pref * neighbour_field(px, py, spacing(theta, b_nm))
    energy = press * act_vol * 1e-18             # GPa nm3 to J
    assert abs(energy.mean()) < 1e-6 * np.abs(energy).max()
    return np.mean(np.exp(-energy / kT))


# --- Screening length for singly charged vacancies and equal holes
site_density = 4 / (np.sqrt(2) * b_nm * 1e-9)**3
debye_nm = 1e9 * np.sqrt(eps_r * const.epsilon_0 * kT
                         / (2 * vac_frac * site_density * const.e**2))
relax_s = (film_nm * nm_cm)**2 / (np.pi**2 * D_L)
D_grains = 2 * P_main / (grain_nm * nm_cm)
across_main = across_formula(a_nm, d_main, (D_p - D_L) / (D_p + D_L))
across_main *= nm_cm * D_L

print("TESTS")
print(f"planes ending, 20 deg, length 5000 b: {ending}")
print(f"  sine formula {count_formula:.1f}, linear {length*big_angle:.1f}")
print(f"elastic rotation jump times d/b: {jump*wall_d:.4f}")
print(f"two uniform pipes / twice one: {ex_two/(2*ex_one):.6f}")
print(f"two interrupted pipes / twice one: {gap_ratio:.3f}")
print(f"across lines, numerical/formula: {across_num/across_ref:.3f}")
print(f"leakage, numerical/pipe-row formula: {leak_num/leak_ref:.3f}")
print(f"leakage, numerical/slab formula: {leak_num/leak_slab:.3f}")
print("INPUTS (rough, nickel oxide film)")
print(f"b = {b_nm:.2f} nm, pipe radius a = {a_nm:.2f} nm")
print(f"D_L = {D_L:.1e} cm2/s, D_p = {D_p:.1e} cm2/s")
print(f"T = {temp:.0f} K, time = {hours:.0f} h, film = {film_nm:.0f} nm")
print(f"subgrain = {grain_nm:.0f} nm, slab width = {slab_nm:.1f} nm")
print(f"shear modulus = {shear_GPa:.0f} GPa, Poisson ratio = {poisson:.1f}")
print(f"activation volume = {act_vol:.3f} nm3")
print(f"relative permittivity = {eps_r:.0f}, vacancies = {vac_frac:.0e}/site")
print("RESULTS")
print(f"pipe area = {area:.4f} nm2")
print(f"slope = {slope:.3e} cm3/s per rad")
print(f"slope = {slope*np.pi/180:.3e} cm3/s per degree")
print("angle deg | d nm | P cm3/s | linear P cm3/s | pressure factor")
for deg in (0.5, 1.0, 2.0, 4.0, 8.0):
    th = np.radians(deg)
    print(f"{deg:4.1f} | {spacing(th, b_nm):6.2f} | {product(th):.4e} | "
          f"{slope*th:.4e} | {pressure_factor(th):.4f}")
print(f"sine shortfall at 8 deg = {100*short:.3f} %")
print(f"D_gb at 2 deg = {D_L + P_main/(slab_nm*nm_cm):.3e} cm2/s")
print(f"P across lines at 2 deg = {across_main:.2e} cm3/s")
print(f"across/parallel at 2 deg = {across_main/P_main:.2e}")
print(f"subgrain boundary part of film D = {D_grains:.2e} cm2/s")
print(f"film D / lattice D = {1 + D_grains/D_L:.2f}")
print("LIMITS")
print(f"film relaxation time = {relax_s/3600:.2f} h")
print(f"lattice diffusion length = {diff_len:.0f} nm")
print(f"apparent/true P at 2 deg = {ratio_main:.4f}")
for deg in (0.02, 0.01, 0.005):
    print(f"apparent P at {deg:.3f} deg = {apparent_product(deg):.3e} cm3/s"
          f" (true {product(np.radians(deg)):.3e})")
low = np.degrees(angle_for_spacing(diff_len, b_nm))
screen = np.degrees(angle_for_spacing(2 * debye_nm, b_nm))
touch = np.degrees(angle_for_spacing(2 * a_nm, b_nm))
print(f"angle where d = diffusion length: {low:.3f} deg")
print(f"screening length = {debye_nm:.2f} nm")
print(f"angle where d = 2 screening lengths: {screen:.2f} deg")
print(f"angle where cores touch: {touch:.1f} deg")
print("no test failed")
```

Printed output:

```
TESTS
planes ending, 20 deg, length 5000 b: 1737
  sine formula 1736.5, linear 1745.3
elastic rotation jump times d/b: 0.9995
two uniform pipes / twice one: 1.000000
two interrupted pipes / twice one: 0.909
across lines, numerical/formula: 1.006
leakage, numerical/pipe-row formula: 1.000
leakage, numerical/slab formula: 0.706
INPUTS (rough, nickel oxide film)
b = 0.30 nm, pipe radius a = 0.50 nm
D_L = 2.0e-14 cm2/s, D_p = 1.0e-10 cm2/s
T = 1073 K, time = 10 h, film = 200 nm
subgrain = 1000 nm, slab width = 1.0 nm
shear modulus = 80 GPa, Poisson ratio = 0.3
activation volume = 0.010 nm3
relative permittivity = 12, vacancies = 1e-04/site
RESULTS
pipe area = 0.7854 nm2
slope = 2.617e-17 cm3/s per rad
slope = 4.568e-19 cm3/s per degree
angle deg | d nm | P cm3/s | linear P cm3/s | pressure factor
 0.5 |  34.38 | 2.2842e-19 | 2.2842e-19 | 1.0000
 1.0 |  17.19 | 4.5683e-19 | 4.5683e-19 | 1.0000
 2.0 |   8.59 | 9.1362e-19 | 9.1367e-19 | 1.0006
 4.0 |   4.30 | 1.8270e-18 | 1.8273e-18 | 1.0101
 8.0 |   2.15 | 3.6517e-18 | 3.6547e-18 | 1.1706
sine shortfall at 8 deg = 0.081 %
D_gb at 2 deg = 9.156e-12 cm2/s
P across lines at 2 deg = 3.69e-22 cm3/s
across/parallel at 2 deg = 4.04e-04
subgrain boundary part of film D = 1.83e-14 cm2/s
film D / lattice D = 1.91
LIMITS
film relaxation time = 0.56 h
lattice diffusion length = 268 nm
apparent/true P at 2 deg = 1.0103
apparent P at 0.020 deg = 6.016e-20 cm3/s (true 9.137e-21)
apparent P at 0.010 deg = 5.964e-20 cm3/s (true 4.568e-21)
apparent P at 0.005 deg = 5.963e-20 cm3/s (true 2.284e-21)
angle where d = diffusion length: 0.064 deg
screening length = 2.42 nm
angle where d = 2 screening lengths: 3.55 deg
angle where cores touch: 17.3 deg
no test failed
```
